# Opposite Oxide Charges Cancel in Threshold but Not in Scattering

## Definitions and conventions

A silicon transistor channel lies beneath a layer of SiO2, a layer of HfO2 and a metal gate. Point charges $+e$ and $-e$ sit in the plane between the two oxides, with $N_+$ and $N_-$ charges per unit area. The algebra uses atomic units ($\hbar=e=m_e=1$), in which Gauss's law reads $\nabla\cdot\mathbf D=4\pi\rho$.

The coordinate $z$ points from the gate into the silicon. Silicon, of permittivity $\varepsilon_s$, fills $z>0$; SiO2 ($\varepsilon_1$, thickness $t_1$) fills $-t_1<z<0$; HfO2 ($\varepsilon_2$, thickness $t_2$) lies between it and the gate, which is an ideal conductor. The electrons form a thin sheet at depth $z_0$, with areal density $n$ and in-plane mass $m$. In-plane position is $\mathbf r$, and a Fourier component is $U_{\mathbf Q}=\int d^2r\,e^{-i\mathbf Q\cdot\mathbf r}U(\mathbf r)$.

The threshold voltage is the gate voltage that brings the silicon to a chosen charge and surface potential. An average $\langle\cdot\rangle$ runs over arrangements of the oxide charges. "Uncorrelated" means that each charge is placed uniformly over the plane, independently of all others.

## The belief and its appeal

The belief is this: if $N_+=N_-$, the oxide is neutral, its charges do not shift the threshold, and so they do not scatter the channel electrons either.

Its first half is correct for the area-averaged electrostatics that usually defines the threshold. Let $\sigma=N_+-N_-$ be the net charge per area. With the silicon held in its threshold state, the displacement $D_1$ in the SiO2 is fixed. Crossing the charged plane towards the silicon raises the displacement by $4\pi\sigma$, so in the HfO2 it is $D_2=D_1-4\pi\sigma$. The voltage across the oxides is $t_2D_2/\varepsilon_2+t_1D_1/\varepsilon_1$, and the added charge changes it by

$$\Delta V_T=-\frac{4\pi t_2}{\varepsilon_2}(N_+-N_-).$$

Equal densities give zero mean shift at this level; a smaller effect of the fluctuations is estimated near the end. The belief also seems to follow from superposition: the average potential of the layer vanishes, and no potential means no force. But an electron moves in one particular arrangement of charges, not in the average over arrangements, and its scattering rate depends on the square of the potential.

## Squaring before averaging

Let $w(\mathbf r)$ be the strength of the potential energy that one charge produces in the channel. Charge $j$, at $\mathbf R_j$ with sign $s_j=\pm1$, contributes $-s_jw(\mathbf r-\mathbf R_j)$, because a positive charge attracts electrons. Since all charges lie at one depth, they share the same $w$, and

$$U_{\mathbf Q}=-w(Q)\sum_j s_j e^{-i\mathbf Q\cdot\mathbf R_j}.$$

The square of the sum has diagonal and cross terms:

$$\Big|\sum_j s_je^{-i\mathbf Q\cdot\mathbf R_j}\Big|^2=\sum_j s_j^2+\sum_{j\ne k}s_js_k\,e^{-i\mathbf Q\cdot(\mathbf R_j-\mathbf R_k)}.$$

Each diagonal term is $s_j^2=1$, whatever the sign. For independent positions the average of a cross term factorizes into averages of single phases. In a periodic area $A$, each such average is zero for every allowed $\mathbf Q\neq0$. Hence

$$\frac{\langle|U_{\mathbf Q}|^2\rangle}{A}=(N_++N_-)\,w(Q)^2\qquad(\mathbf Q\ne0).$$

The signs have disappeared. Adding $N$ negative charges to $N$ positive ones doubles the scattering power instead of removing it.

This was tested by placing 80 charges (40 in the last case) at random in a periodic square, 4000 times, and averaging the squared sum over four wavevectors. The power per charge was 1.004 for 40 positive and 40 negative charges, 0.991 for 60 and 20, and 0.994 for 40 positive charges alone. A rule based on net charge would have given zero in the first case.

The same result can be read in real space. The mean potential energy is proportional to $N_--N_+$ and vanishes for the neutral layer. Its variance is the integral of the power over all wavevectors:

$$\langle U^2\rangle=(N_++N_-)\int_0^\infty\frac{Q\,dQ}{2\pi}\,w(Q)^2\qquad(N_+=N_-).$$

For unequal densities, the right side is the variance about the nonzero mean.

## One potential read at two wavevectors

Threshold and scattering use the same electrostatics. For a unit charge, the potential at wavevector $Q$ obeys $-(\varepsilon\phi')'+\varepsilon Q^2\phi=4\pi\delta(z+t_1)$. In silicon, without its mobile electrons, $\phi=\phi_0e^{-Qz}$. Continuity of $\phi$ and $\varepsilon\phi'$ at $z=0$ gives, in the SiO2,

$$\phi=\phi_0\Big[\cosh Qz-\frac{\varepsilon_s}{\varepsilon_1}\sinh Qz\Big].$$

At the charged plane this equals $P=\phi_0[\cosh Qt_1+(\varepsilon_s/\varepsilon_1)\sinh Qt_1]$, and on its SiO2 side $\varepsilon_1\phi'=-Q\phi_0[\varepsilon_1\sinh Qt_1+\varepsilon_s\cosh Qt_1]$. In the HfO2 the solution that vanishes at the gate is $P\sinh[Q(z+t_1+t_2)]/\sinh Qt_2$, so there $\varepsilon_2\phi'=\varepsilon_2QP\coth Qt_2$. Integrating the equation across the charge makes the HfO2 value exceed the SiO2 value by $4\pi$:

$$\phi_0=\frac{4\pi/Q}{\varepsilon_2\coth(Qt_2)\big[\cosh Qt_1+\frac{\varepsilon_s}{\varepsilon_1}\sinh Qt_1\big]+\varepsilon_1\sinh Qt_1+\varepsilon_s\cosh Qt_1}.$$

As $Q\to0$, $\coth Qt_2\to1/(Qt_2)$ dominates and $\phi_0\to4\pi t_2/\varepsilon_2$, the factor found in $\Delta V_T$. The mean threshold therefore reads this function at $Q=0$, multiplied by the signed sum of charges. Scattering through a finite angle reads it at $Q>0$, multiplied by the sum of squares.

The channel electrons screen the charge. If the potential energy varies slowly, the local density responds as $\delta n=-\Pi U$, with $\Pi=dn/d\mu$, where $\mu$ is the chemical potential. For two spins and two valleys the density of states is $D=2m/\pi$. Integrating it with the Fermi function $f$ gives

$$n=DT\ln(1+e^{\mu/T}),\qquad \Pi=\frac{D}{1+e^{-\mu/T}},$$

where $T$ is the thermal energy. Let $g$ be the potential energy that a unit electron density produces in its own sheet. For a positive charge $U=-w$, so $\delta n=\Pi w$ and $-w=-\phi_0e^{-Qz_0}+g\Pi w$. Thus

$$w(Q)=\frac{\phi_0(Q)e^{-Qz_0}}{1+\Pi g(Q)}.$$

The sheet's own potential is a direct wave plus one reflected by the oxides:

$$g=\frac{2\pi}{\varepsilon_sQ}\big(1+re^{-2Qz_0}\big).$$

To find $r$, write the stack's response at $z=0$ as $\varepsilon\phi'=QY\phi$. The direct and reflected waves give $\varepsilon_s(1-r)=Y(1+r)$, or $r=(\varepsilon_s-Y)/(\varepsilon_s+Y)$. In the SiO2, $\phi\propto\cosh Qz+(Y/\varepsilon_1)\sinh Qz$. At $z=-t_1$ the ratio $\varepsilon\phi'/(Q\phi)$ must equal the HfO2 value $Y_2=\varepsilon_2\coth Qt_2$. With $h=\tanh Qt_1$,

$$Y-\varepsilon_1h=Y_2\Big(1-\frac{Y}{\varepsilon_1}h\Big)\quad\Rightarrow\quad Y=\varepsilon_1\frac{Y_2+\varepsilon_1h}{\varepsilon_1+Y_2h}.$$

Screening reduces $w$ for both signs equally in this linear treatment. It does not restore the cancellation.

## From power to mobility

In the Born approximation, an electron of wavevector $\mathbf k$ scatters to $\mathbf k'$ at the rate $2\pi|U_{\mathbf Q}/A|^2\delta(E-E')$, where $\mathbf Q=\mathbf k'-\mathbf k$. The collision is elastic, so $k'=k$ and $Q=2k\sin(\theta/2)$ for scattering angle $\theta$. On average a fraction $1-\cos\theta$ of the forward momentum is lost.

Let $S(Q)$ be the factor multiplying $w^2$ in the power per area; here $S=N_++N_-$. Summing over final states with $A\int d^2k'/(2\pi)^2$ and using $k'dk'=m\,dE'$ gives

$$\frac1\tau=\frac{m}{2\pi}\int_0^{2\pi}S\,w^2(1-\cos\theta)\,d\theta=\frac m\pi\int_0^\pi S\,w^2(1-\cos\theta)\,d\theta.$$

A weak force $F$ along $x$ changes the occupation by $\delta f=F\tau v_x(-df/dE)$, from the balance of acceleration and relaxation. The mean drift velocity is the sum of $v_x\delta f$ divided by $n$. Averaging over directions replaces $v_x^2$ by $v^2/2=E/m$, so the mobility, drift velocity per unit force, is

$$\mu_{\rm mob}=\frac{1}{nm}\int_0^\infty D\,E\,\tau(E)\Big(-\frac{df}{dE}\Big)dE.$$

At fixed $n$ and temperature, $w$ does not depend on the number of oxide charges. Hence $\mu_{\rm mob}\propto1/(N_++N_-)$.

## Numbers for one gate stack

Take 1.0 nm of SiO2 and 2.0 nm of HfO2, with relative permittivities 3.9 and 20, and 11.7 for silicon. The electrons have $m=0.19$, density $5\times10^{12}$ cm$^{-2}$, depth 1.5 nm and temperature 300 K. There are $10^{13}$ cm$^{-2}$ charges of each sign.

In SI units the positive charges alone shift the threshold by

$$-\frac{e\,t_2N_+}{\epsilon_0\varepsilon_2}=-0.181\ \text{V}.$$

The negative charges contribute $+0.181$ V, and the mean shift is zero.

The potential in the filled channel, screened by its electrons, does not vanish with it. Its rms fluctuation is 0.0057 eV for one sign and 0.0081 eV for the neutral mixture, larger by $\sqrt2$. A direct sum over random arrangements, neutral on average, gave an rms of 0.0082 eV and a mean of $-0.0001$ eV, consistent with zero within the sampling error.

The mobility limited by these charges alone is 36,500 cm$^2$/Vs for one sign and 18,300 cm$^2$/Vs (1.83 m$^2$/Vs) for the neutral mixture. The belief predicts no limit at all in the second case.

These are weak limits. Let all other scattering give a rough background mobility of 250 cm$^2$/Vs. Adding inverse mobilities, which overestimates the result when the two relaxation times vary differently with energy, gives for the mixture

$$\Big(\frac1{250}+\frac1{18270}\Big)^{-1}=246.6\ \text{cm}^2/\text{Vs},$$

against 248.3 for one sign. In this estimate the neutral charge costs about 1.4% of the background mobility, twice the loss from one sign. The actual loss is larger, because these charges scatter slow electrons much more strongly than fast ones. If the background relaxation time is independent of energy, adding the rates at each energy before averaging gives a loss of about 3.0% for the mixture and 1.5% for one sign. The figure is sensitive to this choice: a background time falling as $E^{-1/2}$ gives about 6% and 4%, and one falling as $1/E$ gives about 16% and 11%. The refutation concerns the sign and size of the change, not a claim that this layer dominates transport.

Even the threshold keeps a trace of the hidden charge. For independent charges on a large wafer, the net number under a gate of area $A_g$ has variance $(N_++N_-)A_g$. If the threshold follows the area-averaged charge, its standard deviation is $(4\pi t_2/\varepsilon_2)\sqrt{(N_++N_-)/A_g}$. For a gate of 2000 nm$^2$, about 400 charges leave a typical imbalance of 20, and the spread is 0.018 V. In this linear estimate the mean over many devices vanishes; the shift of one device generally does not.

## When opposite charges do cancel

Cancellation needs correlation. Suppose that each positive charge has a negative partner at distance $d$, in a random in-plane direction, while different pairs are independent. With $N$ pairs per area, one pair contributes

$$|1-e^{-i\mathbf Q\cdot\mathbf d}|^2=2-2\cos(\mathbf Q\cdot\mathbf d),$$

and the average over directions turns the cosine into the Bessel function $J_0(Qd)$:

$$S(Q)=2N[1-J_0(Qd)].$$

For $Qd\ll1$, $J_0\approx1-Q^2d^2/4$, so $S\approx NQ^2d^2/2$: close partners form weakly scattering dipoles. For $Qd\gg1$, $J_0\to0$ and the independent result $2N$ returns.

In the example, pairs 0.5 nm apart give 692,000 cm$^2$/Vs and pairs 1.0 nm apart give 180,000. The ratio 3.8 is close to the factor 4 of the dipole limit. At 2.0 nm the mobility is 52,000, and at 5.0 nm it is 19,300, almost the uncorrelated value. At 10 nm it is 17,700, slightly below that value. This is possible because $J_0$ becomes negative at some wavevectors, where the partners' waves reinforce each other.

The pair law also answers a more careful form of the belief, that a neutral layer must look neutral from far away. Distance suppresses large $Q$. For pairs, the remaining small-$Q$ power vanishes as $Q^2$. For uncorrelated charges, $S$ stays at $N_++N_-$ down to the smallest nonzero wavevector, because a large patch still contains a random imbalance.

If the two signs lie at different depths, the same averaging gives $N_+w_+^2+N_-w_-^2$. Equal densities then no longer guarantee zero threshold shift, since each charge counts in proportion to the oxide thickness between it and the gate, with each layer's thickness divided by its permittivity.

## What the model leaves out

The Born rate is blind to sign, but full scattering is not. At 0.05 eV the transport cross section, a length in two dimensions, is 0.0165 nm in the Born approximation, 0.0158 nm for a positive charge and 0.0172 nm for a negative one. At 0.025 eV the values are 0.0635, 0.0614 and 0.0647 nm. The signs differ by several percent, yet each cross section is positive. As long as charges scatter independently, their rates add. In the neutral mixture, the product of $k$ and the transport mean free path is 28 at the lower energy and 152 at the higher, so at these energies the scattering is weak on the scale of a wavelength. For slower electrons this margin shrinks: at 0.01 eV the product is only about 4, and there the positive charge scatters more strongly than the negative one.

The factor of two does not depend on the electron model, but it does depend on the charges being independent. At this density they lie only about 2.2 nm apart and interact with energies comparable to the thermal energy at processing temperatures. If they could settle into a screened (Debye–Hückel) arrangement frozen in at 700 to 1300 K, a rough mean-field estimate raises both mobilities and reduces the ratio to 1.2–1.4; the neutral layer still scatters more than one sign alone. The absolute mobility depends on the electron model as well. Giving the electron sheet a realistic thickness, at the same mean depth, lowers 18,300 to 8,800 cm$^2$/Vs. Part of the reason is that the average of the convex function $e^{-Qz}$ exceeds its value at the mean depth, which strengthens the bare coupling. A spread-out sheet also screens less, and here that contributes somewhat more. Allowing the screening to weaken with wavevector gives 14,700 by itself, and both changes together give 7,300. At 400 K, with $n$ and depth unchanged, the original model gives 21,500.

The layer thicknesses and electron density are roughly typical of a silicon transistor with an HfO2 gate oxide; the charge density is towards the high end. The electron charge produces 2.3 MV/cm in the SiO2, below its rough breakdown field of 10 MV/cm. Mobility limits attributed to charge in such stacks can be as low as a rough $10^3$ cm$^2$/Vs, well below even 7,300. Charge closer to the channel, or other scattering in the stack, could account for the difference, but this model does not decide between them. Denser charge alone is a less likely cause: at the same depth, the density would have to rise about sevenfold. Of the changes to the electron model tried in this section, giving the sheet a thickness moves the number most, by a factor of about two; correlation between the charges, as shown above, can matter far more. A triangular-well estimate without depletion charge also puts only 61% of the electrons in the lowest subband. This share depends on doping: a self-consistent well gives roughly 55% to 90% as the depletion charge rises from $0.5$ to $5\times10^{12}$ cm$^{-2}$. The effect of the other subbands on mobility was not calculated. Remote phonons, nonlinear screening and scattering between valleys are absent as well.

The zero mean threshold shift is itself a linear result. Before the channel fills, few electrons screen the charge, and the neutral mixture's potential energy then fluctuates by about 0.035 eV rms, more than the thermal energy of 0.026 eV. If the sparse electrons follow the potential classically, their density varies as $e^{-U/T}$. The average of this factor exceeds one even when $U$ averages to zero, because wells gain more electrons than hills lose. In the example the gain equals that from lowering the potential energy uniformly by about 0.023 eV. A threshold defined by a small mean electron density would therefore fall by one to two hundredths of a volt, even with $N_+=N_-$. This is a rough estimate: the electrons' wave nature smooths the potential and lowers the gain to about 0.021 eV, and if the sparse electrons sit at 3 nm rather than 1.5 nm it drops to about 0.012 eV.

The charges were also taken as fixed. For a rough 3.1 eV barrier and mass 0.5, the tunnelling factor through the SiO2 is about $3\times10^{-6}$ per attempt, which does not by itself forbid exchange with the channel. Treating the charge as fixed assumes that such exchange, whether elastic or assisted by phonons, is negligible during the measurement.

A threshold measurement thus constrains mainly the signed sum of the charges, with greater weight for those farther from the gate. It cannot show that a gate stack is free of charged scatterers. Most of the values used here appear in the numerical output below.

## Numbers as computed

```
SiO2, HfO2 thickness: 1.0, 2.0 nm
permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
channel depth, model: 1.5 nm; mass 0.19 m_e
electrons: 5.0e+12 cm^-2 at 300 K
oxide charges of each sign: 1.0e+13 cm^-2
kT 0.0259 eV; chem. potential 0.0224 eV
sampled power/charge, 40 plus 40 minus: 1.004
sampled power/charge, 60 plus 20 minus: 0.991
sampled power/charge, 40 plus 0 minus: 0.994
threshold shift, positive only: -0.181 V
threshold shift, neutral mix: 0.000 V
threshold spread, neutral, 2000 nm^2: 0.0181 V
bare coupling at 0.5 /nm: 0.1990 eV nm^2
screened coupling at 0.5 /nm: 0.0703 eV nm^2
rms potential, one sign: 0.00572 eV
rms potential, neutral: 0.00809 eV
sampled mean, neutral: -0.00011 eV
sampled rms, neutral: 0.00820 eV
remote mobility, one sign: 36539 cm2/Vs
remote mobility, neutral mix: 18270 cm2/Vs
same in SI, neutral mix: 1.8270 m2/Vs
background mobility, rough: 250 cm2/Vs
combined, one sign: 248.3 cm2/Vs
combined, neutral: 246.6 cm2/Vs
pairs 0.5 nm apart: 692005 cm2/Vs
pairs 1.0 nm apart: 179796 cm2/Vs
pairs 2.0 nm apart: 52213 cm2/Vs
pairs 5.0 nm apart: 19263 cm2/Vs
pairs 10.0 nm apart: 17712 cm2/Vs
Neglected effects, for the neutral mix:
wavevector screening: 14717 cm2/Vs
thick channel: 8780 cm2/Vs
both of these: 7346 cm2/Vs
at 400 K: 21491 cm2/Vs
energy 0.025 eV: k = 0.353 /nm, k*path = 27.8
  transport length, Born: 0.0635 nm
  positive 0.0614 nm, negative 0.0647 nm
  mean of the signs / Born: 0.994
energy 0.05 eV: k = 0.499 /nm, k*path = 151.5
  transport length, Born: 0.0165 nm
  positive 0.0158 nm, negative 0.0172 nm
  mean of the signs / Born: 0.999
triangular-well mean depth: 1.60 nm
share of electrons in lowest subband: 0.61
SiO2 field from the electrons: 2.32 MV/cm
barrier 3.1 eV, mass 0.5 m_e (rough)
tunnel factor through SiO2: 2.9e-06
wave transmission at 0.1 eV: 1.4e-06
```
